\section*{Separating oxide and interface charge in an irradiated n-channel transistor}

\section*{Question}

I have an n-channel MOS transistor with a 10 nm gate oxide. After irradiation its midgap voltage has moved by $-0.50$ V and its threshold voltage by $-0.20$ V. I am asked for the oxide-trapped and the interface-trapped charge separately, assuming that the interface traps are neutral at midgap.

I first multiplied the threshold shift by the oxide capacitance, but that gives one number, not two. I also don't see why the threshold moves less than midgap if radiation leaves positive charge in the oxide. Why may I subtract the two shifts, what sign does each charge have, and does the answer count all the interface traps?

\section*{Answer}

The two readings are taken at different positions of the surface Fermi level. Fixed oxide charge is the same at both, while interface traps fill between them. To turn this into two charges, we need the gate voltage at a given band bending.

\subsection*{Gate voltage at fixed band bending}

Let $x$ run from the gate ($x=0$) to the silicon interface ($x=t$), and let $\psi$ be the surface potential relative to the neutral p-type bulk. The gate voltage is
\begin{equation}
V_G=\phi_{ms}+V_{ox}+\psi ,
\end{equation}
where $\phi_{ms}$ is the gate-to-silicon work-function difference in volts and $V_{ox}$ is the oxide voltage, positive when the gate side is higher. With field $F$ pointing towards the silicon and oxide charge density $\rho$, Gauss's law is $\epsilon_{ox}\,dF/dx=\rho$. Integrating by parts,
\begin{align}
V_{ox}&=\int_0^t F\,dx=\bigl[xF\bigr]_0^t-\int_0^t x\frac{dF}{dx}\,dx\notag\\
&=tF(t^-)-\frac{1}{\epsilon_{ox}}\int_0^t x\rho\,dx .
\end{align}
Let $Q_s$ be the silicon charge per area and $Q_{it}$ the interface-trap charge per area. The field vanishes deep in the silicon, so a Gauss box around everything to the right of $t^-$ gives
\begin{equation}
-\epsilon_{ox}F(t^-)=Q_s+Q_{it}.
\end{equation}
With $C_{ox}=\epsilon_{ox}/t$, these equations combine to
\begin{equation}
V_G=\phi_{ms}+\psi-\frac{1}{C_{ox}}\left[Q_s+Q_{it}+\int_0^t\frac{x}{t}\rho\,dx\right].
\label{gate}
\end{equation}
The factor $x/t$ says that charge beside the silicon has full effect on $V_G$, and charge beside the gate has none.

The silicon charge is fixed by $\psi$. Write $\varphi(x)$ for the potential inside the silicon. Near equilibrium its charge density is a function $\rho_s(\varphi)$ set by the doping and temperature. Multiplying $\epsilon_s\varphi''=-\rho_s(\varphi)$ by $\varphi'$ and integrating from the neutral bulk to the surface gives
\begin{equation}
\frac{\epsilon_s}{2}F_s^2=-\int_0^\psi\rho_s(\varphi)\,d\varphi,
\qquad Q_s=-\epsilon_sF_s .
\end{equation}
If irradiation leaves the doping unchanged, $Q_s(\psi)$ is unchanged too. Subtract (\ref{gate}) before irradiation from (\ref{gate}) afterwards, at the same $\psi$:
\begin{equation}
\Delta V(\psi)=-\frac{qN_{ot}+\Delta Q_{it}(\psi)}{C_{ox}},
\qquad
N_{ot}=\frac1q\int_0^t\frac{x}{t}\Delta\rho\,dx .
\label{shift}
\end{equation}
Here $N_{ot}$ is the net added positive oxide charge, in elementary charges per area, projected onto the interface. It is assumed fixed during the sweep, and both charges are assumed uniform over the channel area.

\subsection*{Trap charge at midgap and threshold}

In the bulk, $N_A=n_i\exp(\phi_F/V_T)$, with $V_T=kT/q$. Hence
\begin{equation}
\phi_F=V_T\ln\frac{N_A}{n_i}.
\end{equation}
The bulk Fermi level lies $\phi_F$ below the intrinsic level, which I identify with midgap. Bending the bands down by $\psi$ puts the surface Fermi level at
\begin{equation}
u=\psi-\phi_F
\end{equation}
relative to midgap, in volts or equivalently in eV per electron. Midgap therefore means $\psi=\phi_F$, $u=0$. I take threshold as $\psi=2\phi_F$, so that $u=\phi_F$.

In the usual model, traps above midgap are acceptors, neutral when empty and negative when filled. Traps below are donors, positive when empty and neutral when filled. For the added traps, with density $D_{it}(E)$ per area and eV, energy $E$ from midgap and occupation $f$,
\begin{equation}
\Delta Q_{it}=q\int_{-E_g/2}^{0}D_{it}(1-f)\,dE-q\int_0^{E_g/2}D_{it}f\,dE .
\label{traps}
\end{equation}
At $u=0$, $1-f(-E)=f(E)$, so the integrals cancel if $D_{it}$ is symmetric about midgap. This realizes the neutrality assumption. At threshold, treating $f$ as a step at $E=\phi_F$, the donors are full and the acceptors up to $\phi_F$ are full:
\begin{equation}
\Delta Q_{it}(2\phi_F)=-qN_{it},\qquad
N_{it}=\int_0^{\phi_F}D_{it}(E)\,dE .
\label{window}
\end{equation}
The trap charge is negative and moves the threshold upwards, against the oxide charge. This is why your threshold moved less than midgap. The count covers the traps between midgap and the threshold Fermi level, not all those in the gap.

\subsection*{The two charges}

Inserting the trap charges in (\ref{shift}),
\begin{align}
\Delta V_{mg}&=-\frac{qN_{ot}}{C_{ox}},\\
\Delta V_{th}&=-\frac{qN_{ot}}{C_{ox}}+\frac{qN_{it}}{C_{ox}}.
\end{align}
The first equation gives $N_{ot}$, and subtracting it from the second removes the oxide charge:
\begin{equation}
N_{ot}=-\frac{C_{ox}\Delta V_{mg}}{q},\qquad
N_{it}=\frac{C_{ox}(\Delta V_{th}-\Delta V_{mg})}{q}.
\label{result}
\end{equation}
For 10 nm of SiO$_2$ with relative permittivity 3.9, $C_{ox}=0.3453\ \mu\mathrm{F/cm^2}$. Your readings give
\begin{align}
N_{ot}&=\frac{(0.3453\times10^{-6})(0.50)}{1.602\times10^{-19}}
=1.08\times10^{12}\ \mathrm{cm^{-2}},\\
N_{it}&=\frac{(0.3453\times10^{-6})(-0.20+0.50)}{1.602\times10^{-19}}
=6.47\times10^{11}\ \mathrm{cm^{-2}}.
\end{align}
As charges these are $+0.173\ \mu\mathrm{C/cm^2}$ in the oxide and, at threshold, $-0.104\ \mu\mathrm{C/cm^2}$ in the traps. Your first attempt gave their net number, $N_{ot}-N_{it}=4.31\times10^{11}\ \mathrm{cm^{-2}}$.

The shifts alone don't give a trap density per energy. For that, take a rough half-micrometre-generation device at 300 K: $N_A=10^{17}\ \mathrm{cm^{-3}}$, $n_i=10^{10}\ \mathrm{cm^{-3}}$ and an n$^+$ polysilicon gate. Then $\phi_F=0.02585\ln10^7=0.417$ V, and the mean density in the window is
\begin{equation}
\overline{D}_{it}=\frac{6.47\times10^{11}}{0.417}
=1.55\times10^{12}\ \mathrm{cm^{-2}\,eV^{-1}}.
\end{equation}

\subsection*{A check without the step approximation}

I put this $N_{ot}$ at the interface, added a uniform $D_{it}$ with Fermi occupation, and solved Poisson's equation numerically through oxide and silicon. Reading the gate voltages at the fresh device's midgap and threshold inversion densities gave shifts of $-0.50000$ V and $-0.20007$ V.

The last digits have a simple origin. For uniform density, the filled fraction of the acceptor range integrates to nearly
\begin{equation}
\int_0^{E_g/2}f\,dE\simeq\phi_F-V_T\ln\!\left[1+e^{-(E_g/2-\phi_F)/V_T}\right].
\end{equation}
With $E_g=1.12$ eV the missing width is about 0.1 meV out of 417 meV, or 0.07 mV out of the 0.30 V trap shift.

A uniform density is not needed for $N_{it}$. I repeated the calculation with $D_{it}=D_0[1+(E/0.3\ \mathrm{eV})^2]$ and $D_0=0.6\,\overline D_{it}$. The inferred $N_{it}$ is about 1.4\% above the exact integral in (\ref{window}); the 1.0150 in the output is slightly higher because the energy grid cuts the window short. Thermal smearing explains this: its leading correction is $(\pi^2/6)V_T^2D_{it}'(\phi_F)=0.0102D_0$ (energies in eV), while the integral is $0.685D_0$. That is 1.49\%, and the cut at the band edge removes about 0.07\%.

\subsection*{How midgap is found from a current}

At a fixed drain voltage $V_D$ small compared with $V_T$, the channel is nearly uniform, and
\begin{equation}
I_D\simeq\frac{W}{L}\mu qN_{inv}(\psi)V_D ,
\end{equation}
where $W$ and $L$ are the channel width and length, $\mu$ the mobility and $N_{inv}$ the electron density per area. If $\mu$ is unchanged, equal currents before and after irradiation mean equal $\psi$, as (\ref{shift}) requires. At $V_D=50$ mV the channel is no longer uniform below threshold. If the traps follow the electron Fermi level along it, the midgap shift becomes about 13 mV more negative, so $N_{ot}$ reads about 3\% high, while $N_{it}$ changes by only about 0.3\%.

From midgap to threshold the surface electron density rises from $n_i$ to $N_A$, by $10^7$. The electron layer has thickness about $V_T/F_s$, and in depletion $F_s\propto\sqrt\psi$, so it thins by about $\sqrt2$. This predicts $7-\log_{10}\sqrt2=6.85$ decades of current; the Poisson solution gives 6.83. A transistor carrying $0.1\ \mu$A at threshold would thus carry about 15 fA at midgap. If leakage or instrument noise hides so small a current, the midgap point can be found by extrapolating the measured subthreshold line. This assumes that $D_{it}$ is nearly uniform over the extrapolated range. For uniform density the bias is below 0.5\%. For the curved spectrum above, straight lines fitted between two and five decades below the threshold current make $N_{ot}$ 2--8\% and $N_{it}$ 4--15\% too high, the more so the closer the fit lies to threshold.

The same decades occupy a wider gate interval after irradiation:
\begin{align}
S_{\rm fresh}&=\frac{0.338-(-0.230)}{6.83}=83\ \mathrm{mV/decade},\\
S_{\rm irr}&=\frac{0.138-(-0.730)}{6.83}=127\ \mathrm{mV/decade}.
\end{align}
These are mean swings between the two points. Their difference times 6.83 is the 0.30 V trap shift: the stretch-out of the curve measures $N_{it}$, and its displacement at midgap measures $N_{ot}$. An extrapolation error of 0.1 decade in the irradiated curve costs about 13 mV at the mean swing.

At zero gate voltage, the lower threshold and the poorer swing together raise the model's inversion density by a factor of about $1.1\times10^3$. A threshold shift of a fifth of a volt can therefore hide a large change in the off state.

\subsection*{Limiting cases and the p-channel device}

If $N_{it}=0$, both voltages shift equally and the curve moves rigidly. If $N_{it}=N_{ot}$, the threshold does not move, although both kinds of damage are present. A zero threshold shift is therefore no proof of an undamaged oxide.

In a p-channel transistor the threshold Fermi level lies below midgap. Donors in that window are empty and positive, so the trap contribution changes sign:
\begin{equation}
\Delta V_{th}^{(p)}=-\frac{q(N_{ot}+N_{it}^{(p)})}{C_{ox}},\qquad
N_{it}^{(p)}=\frac{C_{ox}(\Delta V_{mg}-\Delta V_{th})}{q}.
\end{equation}
With the same oxide, the same $N_{ot}$ and an equal trap count in the lower window, the threshold shift would be $-0.50-0.30=-0.80$ V. The two charges now add.

\subsection*{How far to trust the numbers}

\textbf{Neutral level.} Suppose the traps are neutral when the Fermi level is $\delta$ above midgap. At midgap, donors in the interval $\delta$ are then empty, leaving charge $+qD_{it}\delta$ for uniform density. Equation (\ref{result}) returns $N_{ot}+D_{it}\delta$ instead of $N_{ot}$. At threshold the trap charge is $-qD_{it}(\phi_F-\delta)$, so its change from midgap is still $-qD_{it}\phi_F$ and $N_{it}$ survives. For $\delta=50$ meV the excess is $7.8\times10^{10}\ \mathrm{cm^{-2}}$, or 7.2\% of the true $N_{ot}$ when that is held at $1.08\times10^{12}\ \mathrm{cm^{-2}}$.

\textbf{Definition of threshold.} The window in (\ref{window}) ends at $\phi_F$ only if both thresholds are read at $\psi=2\phi_F$. A threshold extrapolated linearly from strong inversion samples traps closer to the conduction band. In the model, with constant mobility and tangents taken at $N_{inv}=0.5$--$2\times10^{12}\ \mathrm{cm^{-2}}$, the same charges give a threshold shift of $-0.15$ to $-0.12$ V, and the inferred $N_{it}$ is 15--25\% above the count up to $\phi_F$. If your $-0.20$ V was obtained that way, dividing by $\phi_F$ overestimates $\overline D_{it}$.

\textbf{Position of the oxide charge.} Since $x/t\le1$, positive charge spread into the oxide has a larger areal number than the projected $N_{ot}$. If it fills the 4 nm next to the silicon uniformly, its centroid is 8 nm from the gate. The method sees 0.80 of it, so your midgap shift would imply $1.08\times10^{12}/0.80=1.35\times10^{12}\ \mathrm{cm^{-2}}$. If trapped electrons partly compensate trapped holes, $N_{ot}$ measures their weighted difference.

\textbf{Slow traps in the oxide.} A trap at depth $d$ exchanges charge by tunnelling in a time of about $\tau_0e^{2\kappa d}$, with $\kappa=\sqrt{2mB}/\hbar$ for barrier $B$. A sweep lasting $t_s$ reaches
\begin{equation}
d=\frac{1}{2\kappa}\ln\frac{t_s}{\tau_0}.
\end{equation}
For the rough choices $t_s=1$ s, $\tau_0=10^{-13}$ s, $B=3.1$ eV and $m=0.5m_e$, this is 2.3 nm, which is an upper bound. Below threshold $\tau_0$ is limited by the supply of carriers: for cross sections of $10^{-16}$--$10^{-15}\ \mathrm{cm^2}$ and a thermal speed of $10^7$ cm/s it is of order milliseconds at midgap and nanoseconds at threshold, and the reach falls to about 0.3--0.5 nm and 1.5--1.7 nm. Oxide traps within that reach can be counted in $N_{it}$ if they change charge between the readings. The method sorts charge by its response during the sweep, not strictly by its location.

\textbf{Mobility.} If mobility falls by 20\%, the same current needs 1.25 times the inversion density. The bands must bend by about $V_T\ln1.25=6$ mV more. The gate must also supply the extra depletion and trap charge, which raises this to about 13 mV at the gate. Both readings move up by nearly the same amount, so the inferred $N_{ot}$ is 2.6\% low and $N_{it}$ changes by 0.3\%.

\textbf{Confinement.} A triangular-well estimate with silicon's anisotropic masses requires 20 mV more bending at midgap, and 29 mV more at threshold, than a classical electron layer of equal density. If the midgap current is calculated classically, the Fermi level is really above midgap at the chosen point. For the uniform $D_{it}$ used here, $N_{ot}$ is then about 3\% low, and if the threshold current is also classical, $N_{it}$ is about 2\% high. Letting the wave function enter the finite oxide barrier lowers the two bendings to about 17 and 25 mV.

\textbf{Temperature and reading error.} In the depletion approximation for the fresh device, warming by 10 K moves the gate voltage by $-1.7$ mV at midgap and $-10.4$ mV at threshold, provided both points are recalculated for the new temperature and the gate Fermi level stays at the conduction-band edge. Both values are uncertain by about 1 mV through the gate statistics and the temperature dependence of the gap. Keeping the old reading currents is worse. The intrinsic density roughly doubles, so the old midgap current is reached with the surface Fermi level about 24 meV below midgap. If only the irradiated curve is taken 10 K warmer and read at the old currents, with mobility unchanged, the model gives both $N_{ot}$ and $N_{it}$ about 10--11\% too high. The two curves should therefore be measured at the same temperature. Independent errors of 10 mV in the two shifts give $2.2\times10^{10}\ \mathrm{cm^{-2}}$ in $N_{ot}$ and, because two errors combine, $\sqrt2$ times that, about $3\times10^{10}\ \mathrm{cm^{-2}}$, in $N_{it}$.

Breakdown and direct tunnelling are negligible here. The largest oxide field at the readings is 0.48 MV/cm, far below a rough breakdown field of 10 MV/cm, and the estimated probability of direct tunnelling through the oxide is about $10^{-53}$. Gate depletion matters a little. At a gate doping of $N_g=5\times10^{19}\ \mathrm{cm^{-3}}$ its voltage drop stays below $V_T$, so the gate screens the field over about a Debye length, $\sqrt{\epsilon_sV_T/(qN_g)}=0.58$ nm. This acts like $0.58\times3.9/11.7=0.19$ nm of extra oxide. With Boltzmann statistics the drop reaches about 10 mV, and both inferred numbers come out about 2\% too high. The gate is in fact mildly degenerate at this doping; Fermi--Dirac statistics raise these values to about 0.73 nm, 12 mV and 2.5\%. The 1.67 mV in the output comes from the full-depletion formula, which fails for drops below $V_T$. The surface electron density at threshold is 0.4\% of the conduction-band effective density of states, so degeneracy in the channel is negligible.

Set beside a real half-micrometre device, the oxide thickness and doping are ordinary. A half-volt midgap shift is large for a 10 nm oxide and suggests a heavy dose or a soft oxide. The trap density is also far above the rough $10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ of a good fresh interface. Real oxide charge has a finite depth, which in the 4 nm example raises its number by a quarter. Leakage along the device edges, absent from this model, can mask the subthreshold line and spoil the extrapolation to midgap. I would report $N_{ot}\approx1.1\times10^{12}\ \mathrm{cm^{-2}}$ as net interface-projected charge and $N_{it}\approx6.5\times10^{11}\ \mathrm{cm^{-2}}$ as the count between midgap and threshold. The numerical output below lists the inputs and remaining digits.

\section*{Computed results}
\begin{verbatim}
Oxide thickness: 10.0 nm
Acceptor doping: 1.0e+17 cm^-3
Intrinsic density: 1.0e+10 cm^-3
Silicon gap: 1.12 eV
Temperature: 300 K
Thermal voltage: 25.85 mV
Bulk potential phi_F: 0.4167 V
Oxide capacitance: 0.3453 uF/cm2
Given midgap shift: -0.50 V
Given threshold shift: -0.20 V
Interface-trap part of shift: 0.30 V
N_ot: 1.078e+12 cm^-2
N_it, midgap to threshold: 6.466e+11 cm^-2
Net N_ot - N_it: 4.311e+11 cm^-2
Oxide charge q*N_ot: 0.1727 uC/cm2
Trap charge at threshold: -0.1036 uC/cm2
Mean D_it: 1.552e+12 cm^-2 eV^-1
Poisson midgap shift: -0.50000 V
Poisson threshold shift: -0.20007 V
Curved spectrum: N_it read / window integral: 1.0150 
Flat-band voltage, fresh: -0.977 V
Midgap voltage, fresh: -0.230 V
Threshold voltage, fresh: 0.338 V
Midgap voltage, irradiated: -0.730 V
Threshold voltage, irradiated: 0.138 V
Current decades midgap to threshold: 6.83 
Mean swing, fresh: 83.2 mV/decade
Mean swing, irradiated: 127.1 mV/decade
Off-state inversion density ratio: 1.12e+03 
Assumed neutral-level offset: 50 meV
N_ot error from this offset: 7.20 %
Slab charge centroid from gate: 8.00 nm
Slab: N_ot read / true number: 0.8000 
Assumed mobility left: 0.80 of fresh value
N_ot error from mobility loss: -2.56 %
N_it error from mobility loss: 0.30 %
Confinement bending at midgap: 20.4 mV
Confinement bending at threshold: 28.8 mV
N_ot error if midgap current is classical: -2.93 %
Midgap voltage drift for +10 K: -1.70 mV
Threshold voltage drift for +10 K: -10.41 mV
Largest oxide field at readings: 0.482 MV/cm
log10 direct-tunnelling probability: -53.2 
Assumed gate doping: 5.0e+19 cm^-3
Largest gate-depletion drop: 1.67 mV
Threshold electron density / N_c: 0.0037 
Assumed sweep time: 1 s
Assumed attempt time: 1e-13 s
Assumed tunnel barrier: 3.1 eV
Assumed oxide tunnel mass: 0.50 m_e
Trap depth reached by tunnelling: 2.35 nm
Assumed voltage reading error: 10 mV
Resulting N_ot uncertainty: 2.16e+10 cm^-2
Resulting N_it uncertainty: 3.05e+10 cm^-2
\end{verbatim}
